# Polarizability of a linear rotor as the temperature goes to zero: verification in Python

```python
"""
Polarizability of a rigid linear rotor, H = B J^2 - mu E cos(theta).

Result under test: the ground-state orientational polarizability is mu^2/(3B),
and in thermal equilibrium it is mu^2/(3 B Z), with the rotational partition
function Z = sum_J (2J+1) exp(-B J(J+1)/kT). Curie's law mu^2/(3kT) is only
the high-temperature limit.

Symbols: B rotational constant (energy), mu dipole moment, E static field,
w = mu E / B reduced field, t = kT / B reduced temperature.
Reduced polarizability = polarizability * B / mu^2.
The example is NaCl at the RHF/def2-TZVP level.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import lpmv
from pyscf import gto, scf

# ---------- symbolic check of the first-order function and energy ----------
theta, field = sp.symbols("theta w", positive=True)
psi0 = 1 / sp.sqrt(4 * sp.pi)
psi1 = field / 2 * sp.cos(theta) * psi0
j_squared_psi1 = -sp.diff(sp.sin(theta) * sp.diff(psi1, theta), theta) / sp.sin(theta)
assert sp.simplify(j_squared_psi1 - field * sp.cos(theta) * psi0) == 0
second_order = sp.integrate(
    -2 * sp.pi * sp.sin(theta) * psi0 * field * sp.cos(theta) * psi1,
    (theta, 0, sp.pi))
assert sp.simplify(second_order + field**2 / 6) == 0

# ---------- rotor matrices from numerical quadrature ----------
JMAX = 14
nodes, weights = np.polynomial.legendre.leggauss(40)


def cosine_block(m):
    """Matrix of cos(theta) between normalized states J = m..JMAX."""
    funcs = np.array([lpmv(m, j, nodes) for j in range(m, JMAX + 1)])
    funcs /= np.sqrt((funcs**2) @ weights)[:, None]
    return (funcs * weights * nodes) @ funcs.T


cos_blocks = [cosine_block(m) for m in range(JMAX + 1)]


def solve_block(m, w):
    j = np.arange(m, JMAX + 1)
    return np.linalg.eigh(np.diag(j * (j + 1.0)) - w * cos_blocks[m])


def thermal(w, t):
    """Free energy / B and mean cos(theta) from diagonalization."""
    energies, cosines, copies = [], [], []
    for m in range(JMAX + 1):
        val, vec = solve_block(m, w)
        energies.append(val)
        cosines.append(np.sum(vec * (cos_blocks[m] @ vec), axis=0))
        copies.append(np.full(len(val), 1.0 if m == 0 else 2.0))
    energies, cosines, copies = map(np.concatenate, (energies, cosines, copies))
    lowest = energies.min()
    boltz = copies * np.exp(-(energies - lowest) / t)
    return lowest - t * np.log(boltz.sum()), (boltz @ cosines) / boltz.sum()


def partition(t):
    j = np.arange(0, 401)
    return np.sum((2 * j + 1) * np.exp(-j * (j + 1) / t))


# ---------- ground state: curvature and fourth-order term ----------
w_small = 0.02
ground_alpha = -2 * solve_block(0, w_small)[0][0] / w_small**2
assert abs(ground_alpha - 1 / 3) < 5e-5   # remaining error is of order w^2
w_mid = 0.1
quartic = (solve_block(0, w_mid)[0][0] + w_mid**2 / 6) / w_mid**4
assert abs(quartic / (11 / 1080) - 1) < 5e-3   # next order is relative w^2

# ---------- excited shells: line strengths and cancelling shifts ----------
for j in range(0, 6):
    strength = sum((1 if m == 0 else 2) * cos_blocks[m][j + 1 - m, j - m]**2
                   for m in range(j + 1))
    assert abs(strength - (j + 1) / 3) < 1e-10


def shift(j, m):
    """Energy shift / (B w^2) of the state that starts as (j, m)."""
    return (solve_block(m, w_small)[0][j - m] - j * (j + 1)) / w_small**2


shell_sums = []
for j in range(0, 5):
    shell_sums.append(sum((1 if m == 0 else 2) * shift(j, m)
                          for m in range(j + 1)))
assert abs(shell_sums[0] + 1 / 6) < 5e-5
assert max(abs(s) for s in shell_sums[1:]) < 5e-5
assert abs(shift(1, 0)) > 0.05 and abs(shift(1, 1)) > 0.02

# ---------- thermal polarizability from free energies ----------
thermal_rows = []
for t in (0.2, 1.0, 3.0):
    alpha_free = 2 * (thermal(0.0, t)[0] - thermal(w_small, t)[0]) / w_small**2
    alpha_formula = 1 / (3 * partition(t))
    assert abs(alpha_free - alpha_formula) < 5e-5
    assert alpha_free < 1 / (3 * t)
    total, fluctuation = 0.0, 0.0
    for m in range(JMAX + 1):
        j = np.arange(m, JMAX + 1)
        boltz = (1 if m == 0 else 2) * np.exp(-j * (j + 1) / t)
        total += boltz.sum()
        fluctuation += boltz @ np.diag(cos_blocks[m] @ cos_blocks[m])
    fluctuation /= total
    assert abs(fluctuation - 1 / 3) < 1e-9
    thermal_rows.append((t, alpha_free, alpha_formula, 1 / (3 * t), fluctuation))

# ---------- bounds and limits of the partition function ----------
for t in np.geomspace(0.1, 1000, 60):
    assert partition(t) > max(1.0, t)
assert abs(partition(20.0) - (20 + 1 / 3 + 1 / 300)) < 1e-4
assert abs((partition(0.2) - 1) / (3 * np.exp(-10)) - 1) < 1e-6


# ---------- classical rotor by quadrature ----------
def classical_cosine(y):
    boltz = weights * np.exp(y * (nodes - 1))
    return (boltz @ nodes) / boltz.sum()


assert abs(classical_cosine(0.01) / 0.01 - 1 / 3) < 1e-5
assert abs(classical_cosine(5.0) - (1 / np.tanh(5.0) - 1 / 5.0)) < 1e-10

# ---------- NaCl: bond length and dipole, RHF/def2-TZVP ----------
density = None


def run_rhf(bond):
    global density
    mol = gto.M(atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, bond)]],
                basis="def2-tzvp", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel(dm0=density)
    assert mf.converged
    density = mf.make_rdm1()
    return mf


scan = np.array([2.30, 2.35, 2.40, 2.45, 2.50])
curve = np.polyfit(scan - 2.40, [run_rhf(r).e_tot for r in scan], 4)
# the constant is dropped so that the minimum is located without rounding loss
curve[-1] = 0.0
best = minimize_scalar(lambda x: np.polyval(curve, x), bounds=(-0.1, 0.1),
                       method="bounded", options={"xatol": 1e-8})
bond = 2.40 + best.x
assert 2.31 < bond < 2.49
mf = run_rhf(bond)
gradient = mf.nuc_grad_method().kernel()
assert np.max(np.abs(gradient)) < 1e-4   # hartree/bohr, scan-fit error
bohr = const.physical_constants["Bohr radius"][0]
mu = np.linalg.norm(mf.dip_moment(unit="AU", verbose=0)) * const.e * bohr
debye = 1e-21 / const.c
mass_na, mass_cl = 23, 35   # mass numbers used as masses in u
reduced_mass = mass_na * mass_cl / (mass_na + mass_cl) * const.atomic_mass
B = const.hbar**2 / (2 * reduced_mass * (bond * 1e-10)**2)
alpha0 = mu**2 / (3 * B)
volume = 1e30 / (4 * np.pi * const.epsilon_0)   # SI polarizability to A^3

# ---------- NaCl at fixed field and very low temperature ----------
E_field, T_cold = 1.0e4, 0.003
w_nacl = mu * E_field / B
t_cold = const.k * T_cold / B
quantum_cos = thermal(w_nacl, t_cold)[1]
classical_cos = classical_cosine(w_nacl / t_cold)
slope_ratio = mu * quantum_cos / E_field / alpha0
assert abs(slope_ratio - (1 - 11 * w_nacl**2 / 90)) < 1e-5
assert classical_cos > 10 * quantum_cos

# ---------- output ----------
print("Reduced units: energy in B, polarizability in mu^2/B")
print(f"ground-state polarizability, diagonalization: {ground_alpha:.6f}")
print(f"fourth-order energy coefficient, numerical: {quartic:.6f}")
print(f"fourth-order energy coefficient, 11/1080: {11/1080:.6f}")
print(f"shift/(B w^2), J=0: {shift(0, 0):.5f}")
print(f"shift/(B w^2), J=1 M=0: {shift(1, 0):.5f}")
print(f"shift/(B w^2), J=1 M=+1 or -1, each: {shift(1, 1):.5f}")
print("kT/B | alpha from free energy | 1/(3Z) | Curie | <cos^2>")
for row in thermal_rows:
    print("{:.1f} | {:.5f} | {:.5f} | {:.5f} | {:.5f}".format(*row))
print(f"Z at kT = B: {partition(1.0):.5f}")
print("NaCl, RHF/def2-TZVP, mass numbers 23 and 35 as masses in u")
print(f"bond length: {bond:.4f} angstrom")
print(f"largest gradient component: {np.max(np.abs(gradient)):.1e} hartree/bohr")
print(f"dipole moment: {mu:.4e} C m = {mu/debye:.3f} D")
print(f"reduced mass: {reduced_mass:.4e} kg")
print(f"B: {B:.4e} J = {B/(const.h*const.c*100):.4f} cm^-1")
print(f"B/k: {B/const.k:.4f} K")
print(f"mu^2/(3B): {alpha0:.4e} C m^2/V = {alpha0*volume:.4e} angstrom^3")
print("T (K) | kT/B | Z | alpha (A^3) | Curie (A^3) | apparent g")
for T in (0.03, 0.1, 0.3, 1.0, 10.0, 300.0):
    t = const.k * T / B
    z = partition(t)
    print(f"{T:g} | {t:.4f} | {z:.4f} | {alpha0*volume/z:.4e} | "
          f"{mu**2/(3*const.k*T)*volume:.4e} | {t/z:.5f}")
print(f"field: {E_field:.1e} V/m; temperature: {T_cold:.3f} K")
print(f"mu E/B: {w_nacl:.5f}; mu E/kT: {w_nacl/t_cold:.4f}")
print(f"mean cos(theta), quantum: {quantum_cos:.6f}")
print(f"mean cos(theta), classical: {classical_cos:.6f}")
print(f"quantum moment / (alpha0 E): {slope_ratio:.6f}")
print(f"field at which mu E = B: {B/mu:.4e} V/m")
print("done: every assertion held")
```

Printed output:

```
Reduced units: energy in B, polarizability in mu^2/B
ground-state polarizability, diagonalization: 0.333325
fourth-order energy coefficient, numerical: 0.010171
fourth-order energy coefficient, 11/1080: 0.010185
shift/(B w^2), J=0: -0.16666
shift/(B w^2), J=1 M=0: 0.10000
shift/(B w^2), J=1 M=+1 or -1, each: -0.05000
kT/B | alpha from free energy | 1/(3Z) | Curie | <cos^2>
0.2 | 0.33328 | 0.33329 | 1.66667 | 0.33333
1.0 | 0.23500 | 0.23500 | 0.33333 | 0.33333
3.0 | 0.09929 | 0.09929 | 0.11111 | 0.33333
Z at kT = B: 1.41844
NaCl, RHF/def2-TZVP, mass numbers 23 and 35 as masses in u
bond length: 2.3838 angstrom
largest gradient component: 8.0e-07 hartree/bohr
dipole moment: 3.1056e-29 C m = 9.311 D
reduced mass: 2.3047e-26 kg
B: 4.2459e-24 J = 0.2137 cm^-1
B/k: 0.3075 K
mu^2/(3B): 7.5720e-35 C m^2/V = 6.8054e+05 angstrom^3
T (K) | kT/B | Z | alpha (A^3) | Curie (A^3) | apparent g
0.03 | 0.0976 | 1.0000 | 6.8054e+05 | 6.9762e+06 | 0.09755
0.1 | 0.3252 | 1.0064 | 6.7621e+05 | 2.0929e+06 | 0.32310
0.3 | 0.9755 | 1.3968 | 4.8721e+05 | 6.9762e+05 | 0.69838
1 | 3.2517 | 3.6068 | 1.8868e+05 | 2.0929e+05 | 0.90154
10 | 32.5169 | 32.8523 | 2.0715e+04 | 2.0929e+04 | 0.98979
300 | 975.5075 | 975.8409 | 6.9738e+02 | 6.9762e+02 | 0.99966
field: 1.0e+04 V/m; temperature: 0.003 K
mu E/B: 0.07314; mu E/kT: 7.4980
mean cos(theta), quantum: 0.024365
mean cos(theta), classical: 0.866632
quantum moment / (alpha0 E): 0.999347
field at which mu E = B: 1.3672e+05 V/m
done: every assertion held
```
